# Double factorization of Cholesky vectors with a certified truncation error: a program that tests the result

```python
"""
Double factorization of the two-electron interaction and its truncation error.

Result under test, for N electrons in real orthonormal orbitals:
  (pq|rs) = sum_l L^l_pq L^l_rs,   L^l = U^l diag(lam^l) U^l^T,
  V = 1/2 sum_l (sum_i lam^l_i n^l_i)^2,  n^l_i = rotated orbital densities.
Discarding some lam^l_i turns V into V - dV, where
  ||dV|| <= sum_l e_l,  e_l = 1/2 max_k b_k (2 a_(N-k) + b_k),
  b_k, a_k = largest |sum of k spin-orbital eigenvalues| among the
  discarded and the kept ones, and
  e_l <= N^2 eta Lam^2 / (2 (2 Lam - eta)),
  eta = largest discarded |lam|, Lam = largest |lam| of the vector.
Energies are in hartree, lam in hartree^(1/2).
The reference is full CI for NH3 in the STO-3G basis.
"""
from itertools import combinations
import numpy as np
from scipy.sparse.linalg import LinearOperator, eigsh
from pyscf import gto
from pyscf.fci import cistring, direct_spin1

rng = np.random.default_rng(7)

# ---------- molecule and integrals in Loewdin orbitals ----------
radius, height = 0.94, 0.38          # angstrom, chosen geometry
atoms = [["N", (0.0, 0.0, 0.0)]]
for j in range(3):
    phi = 2 * np.pi * j / 3
    atoms.append(["H", (radius * np.cos(phi), radius * np.sin(phi), -height)])
mol = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
C = (s_vec / np.sqrt(s_val)) @ s_vec.T
h1 = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C
eri = mol.intor("int2e")
for _ in range(4):                   # each pass transforms one index
    eri = np.tensordot(eri, C, axes=(0, 0))
n = h1.shape[0]
N = mol.nelectron
nelec = (N // 2, N // 2)
n_str = cistring.num_strings(n, N // 2)
dim = n_str ** 2
link = cistring.gen_linkstr_index_trilidx(range(n), N // 2)
links = (link, link)
row, col = np.tril_indices(n)


def pack(t):
    """Four-index tensor to the packed pair matrix."""
    return np.ascontiguousarray(t[row, col][:, row, col])


def apply_two(g, v):
    """Apply sum g_pqrs E_pq E_rs to a CI vector."""
    x = np.array(v, dtype=float).reshape(n_str, n_str)
    return direct_spin1.contract_2e(g, x, n, nelec, links).ravel()


def apply_one(f, v):
    """Apply sum f_pq E_pq to a CI vector."""
    x = np.array(v, dtype=float).reshape(n_str, n_str)
    return direct_spin1.contract_1e(f, x, n, nelec, links).ravel()


def ground(g, start):
    op = LinearOperator((dim, dim), matvec=lambda v: apply_two(g, v),
                        dtype=float)
    e, v = eigsh(op, k=1, which="SA", v0=start, tol=1e-7, ncv=30)
    return e[0], v[:, 0]


def spectrum_edges(g, scale):
    """Lowest and highest eigenvalue; the shift keeps both off zero."""
    shift = 2 * scale
    op = LinearOperator((dim, dim), dtype=float,
                        matvec=lambda v: apply_two(g, v) + shift * v.ravel())
    e = eigsh(op, k=2, which="BE", v0=rng.normal(size=dim), tol=1e-5,
              ncv=40, return_eigenvectors=False)
    return e.min() - shift, e.max() - shift


def cholesky(tensor, tau):
    """Pivoted Cholesky; rounding the diagonal makes ties reproducible."""
    res = tensor.reshape(n * n, n * n).copy()
    vectors = []
    while len(vectors) < n * (n + 1) // 2:
        diag = np.diag(res)
        p = int(np.argmax(np.round(diag, 11)))
        if diag[p] < tau:
            break
        v = res[:, p] / np.sqrt(diag[p])
        res -= np.outer(v, v)
        vectors.append(v.reshape(n, n))
    return np.array(vectors)


# ---------- bounds ----------
def fill_norm(values, k):
    """Largest |sum| of k spin-orbital eigenvalues, each available twice."""
    if k == 0:
        return 0.0
    d = np.sort(np.repeat(values, 2))
    return max(abs(d[:k].sum()), abs(d[-k:].sum()))


def vector_bound(values, keep, num):
    kept, gone = values[keep], values[~keep]
    best = 0.0
    for k in range(max(0, num - 2 * len(kept)), min(num, 2 * len(gone)) + 1):
        b, a = fill_norm(gone, k), fill_norm(kept, num - k)
        best = max(best, 0.5 * b * (2 * a + b))
    return best


def closed_bound(values, keep, num):
    if keep.all():
        return 0.0
    eta, big = abs(values[~keep]).max(), abs(values).max()
    return num**2 * eta * big**2 / (2 * (2 * big - eta))


def occupations(k):
    occ = np.zeros((cistring.num_strings(n, k), n))
    for i, c in enumerate(combinations(range(n), k)):
        occ[i, list(c)] = 1
    return occ


def occupation_error(values, keep, occ):
    """(X^2 - A^2)/2 on every rotated determinant with zero spin projection."""
    x, a = occ @ values, occ @ (values * keep)
    return 0.5 * ((x[:, None] + x)**2 - (a[:, None] + a)**2)


# ---------- factorization ----------
L = cholesky(eri, 1e-10)
M = len(L)
asym = abs(L - L.transpose(0, 2, 1)).max()
assert asym < 1e-8
lam, U = np.linalg.eigh(L)


def truncated(mask):
    A = np.einsum("lpi,li,lqi->lpq", U, lam * mask, U)
    return A, np.tensordot(A, A, axes=(0, 0))


densities = np.einsum("lpi,lqi->lipq", U, U)
pair = np.einsum("li,lj->lij", lam, lam)
half = np.einsum("lij,ljrs->lirs", pair, densities)
rebuilt = np.tensordot(densities, half, axes=([0, 1], [0, 1]))
tensor_error = abs(rebuilt - eri).max()
assert tensor_error < 1e-8

# operator reordering: squares of one-body operators reproduce H
g_full = direct_spin1.absorb_h1e(h1, eri, n, nelec, 0.5)
trial = rng.normal(size=dim)
trial /= np.linalg.norm(trial)
h_eff = h1 - 0.5 * np.einsum("prrq->pq", eri)
by_squares = apply_one(h_eff, trial)
for vec in L:
    by_squares += 0.5 * apply_one(vec, apply_one(vec, trial))
op_error = np.linalg.norm(by_squares - apply_two(g_full, trial))
assert op_error < 1e-7

E0, psi = ground(g_full, trial)
start = psi + 1e-3 * trial

# ---------- whole spectrum for one vector, four electrons ----------
masks = abs(lam) > 0.1
small = [vector_bound(lam[l], masks[l], 4) if masks[l].any() else 0.0
         for l in range(M)]
pick = int(np.argmax(small))
lk = cistring.gen_linkstr_index_trilidx(range(n), 2)
ns = cistring.num_strings(n, 2)


def dense_one_body(f):
    cols = [direct_spin1.contract_1e(f, v.reshape(ns, ns), n, (2, 2),
                                     (lk, lk)).ravel() for v in np.eye(ns**2)]
    return np.array(cols).T


X = dense_one_body(L[pick])
A = dense_one_body(truncated(masks)[0][pick])
dense_spec = np.linalg.eigvalsh(0.5 * (X @ X - A @ A))
occ_spec = np.sort(occupation_error(lam[pick], masks[pick],
                                    occupations(2)).ravel())
spec_error = abs(dense_spec - occ_spec).max()
assert spec_error < 1e-8
dense_norm = abs(dense_spec).max()
assert 0 < dense_norm <= small[pick] + 1e-9

# ---------- first-stage residual ----------
tau = 1e-2
Lc = cholesky(eri, tau)
R = eri - np.tensordot(Lc, Lc, axes=(0, 0))
first_bound = N * np.einsum("pqpq->", R)
r_lo, r_hi = spectrum_edges(pack(0.5 * R), first_bound)
r_dE = ground(g_full - pack(0.5 * R), start)[0] - E0
assert r_lo > -1e-8 and r_hi <= first_bound
assert -r_hi - 1e-8 <= r_dE <= 1e-8

bonds = mol.atom_coords(unit="Angstrom")[1:] - mol.atom_coord(0, unit="Angstrom")
r_nh = np.linalg.norm(bonds[0])
angle = np.degrees(np.arccos(bonds[0] @ bonds[1] / r_nh**2))
print("NH3, STO-3G, full CI")
print(f"N-H distance {r_nh:.4f} angstrom, H-N-H angle {angle:.2f} degrees")
print(f"orbitals {n}, electrons {N}, determinants {dim}")
print(f"full CI total energy {E0 + mol.energy_nuc():.6f} hartree")
print(f"Cholesky vectors {M}, second-stage eigenvalues {lam.size}")
print(f"max error of rebuilt integrals {tensor_error:.1e} hartree")
print(f"norm error of H from squares {op_error:.1e} hartree")
print("eigenvalues of the first vector, hartree^(1/2):")
print("  " + " ".join(f"{x:.4f}" for x in lam[0][:4]))
print("  " + " ".join(f"{x:.4f}" for x in lam[0][4:]))
print(f"4-electron test, vector {pick + 1}, threshold 0.1 hartree^(1/2):")
print(f"  discarded {np.sum(~masks[pick])} of {n} eigenvalues")
print(f"  spectrum mismatch {spec_error:.1e} hartree")
print(f"  norm {dense_norm:.5f}, bound e_l {small[pick]:.5f} hartree")
print(f"First stage stopped at diagonal {tau:.0e} hartree: {len(Lc)} vectors")
print(f"  residual operator from {r_lo:.3e} to {r_hi:.3e} hartree")
print(f"  bound N tr R {first_bound:.3e}, energy shift {r_dE:.3e} hartree")

# ---------- uniform thresholds ----------
occ_full = occupations(N // 2)
energy_rows, bound_rows = [], []
for eps in (0.1, 0.03, 0.01, 0.003):
    mask = abs(lam) > eps
    A_l, eri_A = truncated(mask)
    e_sum = sum(vector_bound(lam[l], mask[l], N) for l in range(M))
    c_sum = sum(closed_bound(lam[l], mask[l], N) for l in range(M))
    x_sum = sum(abs(occupation_error(lam[l], mask[l], occ_full)).max()
                for l in range(M))
    delta = pack(0.5 * (eri - eri_A))
    lo, hi = spectrum_edges(delta, e_sum)
    norm = max(abs(lo), abs(hi))
    E_keep = ground(g_full - delta, start)[0]
    g_new = direct_spin1.absorb_h1e(h1, eri_A, n, nelec, 0.5)
    E_new = ground(g_new, start)[0]
    B_l = L - A_l
    W = 0.5 * np.einsum("lpr,lrq->pq", B_l, B_l)
    w_max = fill_norm(np.linalg.eigvalsh(W), N)
    # slack covers eigensolver tolerance and the 1e-10 Cholesky threshold
    slack = 1e-7 + 1e-4 * norm
    assert norm <= x_sum + 1e-7
    assert x_sum <= e_sum + 1e-10 and e_sum <= c_sum + 1e-10
    assert -hi - slack <= E_keep - E0 <= -lo + slack
    assert -1e-7 <= E_new - E_keep <= w_max + 1e-7
    energy_rows.append((eps, mask.sum(), E_keep - E0, E_new - E0, w_max))
    bound_rows.append((eps, lo, hi, x_sum, e_sum, c_sum))

print("Threshold in hartree^(1/2); all other columns but 'kept' in hartree")
print("thresh kept  dE(fixed h)  dE(new h)    max W")
for r in energy_rows:
    print(f"{r[0]:.3f}  {r[1]:4d}  {r[2]: .3e}  {r[3]: .3e}  {r[4]:.3e}")
print("thresh  min dV     max dV    sum norms  sum e_l   closed")
for r in bound_rows:
    print(f"{r[0]:.3f} " + " ".join(f"{x: .2e}" for x in r[1:]))

# ---------- certified truncation with two discard orders ----------
big = abs(lam).max(axis=1, keepdims=True)
orders = {"|lam|": abs(lam), "|lam|*Lam": abs(lam) * big}
print("Certified truncation, fixed h; energies in hartree")
print("budget  order      discarded  sum e_l    dE")
for budget in (1e-2, 1e-3):
    for name, weight in orders.items():
        mask = np.ones_like(lam, dtype=bool)
        e_vec = np.zeros(M)
        for flat in np.argsort(weight, axis=None):
            l, i = divmod(int(flat), n)
            mask[l, i] = False
            new = vector_bound(lam[l], mask[l], N)
            if e_vec.sum() - e_vec[l] + new > budget:
                mask[l, i] = True
                break
            e_vec[l] = new
        delta = pack(0.5 * (eri - truncated(mask)[1]))
        dE = ground(g_full - delta, start)[0] - E0
        assert abs(dE) <= e_vec.sum() + 1e-7 <= budget + 2e-7
        print(f"{budget:.0e}   {name:10s} {np.sum(~mask):5d}     "
              f"{e_vec.sum():.2e}  {dE: .2e}")

print("PASS")
```

Printed output:

```
NH3, STO-3G, full CI
N-H distance 1.0139 angstrom, H-N-H angle 106.82 degrees
orbitals 8, electrons 10, determinants 3136
full CI total energy -55.519485 hartree
Cholesky vectors 36, second-stage eigenvalues 288
max error of rebuilt integrals 6.2e-15 hartree
norm error of H from squares 2.5e-14 hartree
eigenvalues of the first vector, hartree^(1/2):
  0.2112 0.2180 0.2180 0.4598
  0.5063 0.5102 0.5102 2.0666
4-electron test, vector 4, threshold 0.1 hartree^(1/2):
  discarded 4 of 8 eigenvalues
  spectrum mismatch 3.3e-15 hartree
  norm 0.29382, bound e_l 0.29382 hartree
First stage stopped at diagonal 1e-02 hartree: 16 vectors
  residual operator from 3.032e-03 to 1.066e-01 hartree
  bound N tr R 1.229e+00, energy shift -7.500e-02 hartree
Threshold in hartree^(1/2); all other columns but 'kept' in hartree
thresh kept  dE(fixed h)  dE(new h)    max W
0.100    53  -1.939e-01  -1.200e-01  1.028e-01
0.030    80   3.803e-02   4.877e-02  1.473e-02
0.010   113   4.112e-02   4.209e-02  1.459e-03
0.003   147   2.050e-02   2.056e-02  8.785e-05
thresh  min dV     max dV    sum norms  sum e_l   closed
0.100 -2.61e-01  5.95e-01  1.41e+00  1.52e+00  7.30e+00
0.030 -2.53e-01  1.69e-01  6.24e-01  6.44e-01  2.11e+00
0.010 -1.05e-01  2.76e-02  1.98e-01  1.99e-01  6.46e-01
0.003 -3.95e-02  4.38e-03  8.38e-02  8.42e-02  2.31e-01
Certified truncation, fixed h; energies in hartree
budget  order      discarded  sum e_l    dE
1e-02   |lam|        116     9.71e-03   2.44e-03
1e-02   |lam|*Lam    139     9.45e-03  -2.93e-04
1e-03   |lam|         93     9.44e-04  -2.61e-05
1e-03   |lam|*Lam    111     9.76e-04  -9.60e-06
PASS
```
